# Doping and gap scaling of the peak current: an InGaAs tunnel diode approaching 1 MA/cm²

## Problem

A model InGaAs tunnel diode is an abrupt junction, uniformly doped with $N_A=N_D=$ 10¹⁹ cm⁻³. Its peak current density is $J_1=$ 10⁵ A/cm². The target is $J_2=$ 10⁶ A/cm². The assumed material parameters are:

- gap $E_g=$ 0.75 eV
- reduced mass $m_r=$ 0.02 $m_e$
- relative permittivity $\varepsilon/\varepsilon_0=$ 14

(a) Derive how $\ln J_p$ depends on doping, gap and mass.
(b) Find the doping per side that reaches $J_2$.
(c) Find the gap that reaches $J_2$ at the original doping, if $m_r\propto E_g$.
(d) Find the speed index $J_p/C$ before and after the doping change, where $C$ is the depletion capacitance per area.

**Premises.** The depletion approximation holds. Tunnelling is direct, at zero transverse momentum, with the WKB factor $e^{-B}$. The peak current is $J_p=J_0e^{-B}$, with the same $J_0$ and $\varepsilon$ in all diodes compared. The band bending $U$ at the peak, an energy, is set equal to $E_g$ in $B$ and $C$; the effect of the small band overlap is left in $J_0$. The charge $q$ is positive, and $F$ is the magnitude of the field.

## Solution

### Step 1: the field

The field falls linearly from its peak $F_m$ to zero over the widths $\varepsilon F_m/(qN_A)$ and $\varepsilon F_m/(qN_D)$. The area under this triangle is the potential drop:

$$\frac{U}{q}=\frac{\varepsilon F_m^2}{2q}\left(\frac1{N_A}+\frac1{N_D}\right)=\frac{\varepsilon F_m^2}{2qN^*},\qquad N^*=\frac{N_AN_D}{N_A+N_D}.$$

Hence

$$F_m=\sqrt{\frac{2N^*U}{\varepsilon}}.$$

The mean field of a triangle is $F_m/2$. Here $N^*=$ 5.00 × 10¹⁸ cm⁻³ and $F_m=$ 9.85 × 10⁷ V/m.

> **Predict.** The exponent for a uniform field varies as $E_g^{3/2}/F$. Which power of $E_g$ survives once $U=E_g$ is inserted in $F_m$?

### Step 2: the tunnelling exponent

Measure the energy $E$ from the local midgap and take the symmetric two-band relation

$$E^2=\frac{E_g^2}{4}+\frac{E_g\hbar^2k^2}{4m_r}.$$

Near either edge it gives a band mass $2m_r$, so the reduced mass of the pair is $m_r$. In the gap $k=i\kappa$, with

$$\kappa=\frac{2}{\hbar}\sqrt{\frac{m_r}{E_g}}\sqrt{\frac{E_g^2}{4}-E^2}.$$

In a uniform field $dx=dE/(qF)$. The integral of the last root from $-E_g/2$ to $E_g/2$ is a half-disc area, $\pi E_g^2/8$. Therefore

$$B=2\int\kappa\,dx=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar qF}.$$

**Answer to the prediction.** Since $F_m\propto E_g^{1/2}$, one power of $E_g$ survives at fixed mass:

$$\boxed{\ln J_p=\ln J_0-cS,\qquad S=\frac{E_g}{\hbar q}\sqrt{\frac{m_r\varepsilon}{N^*}}}$$

Choosing $F=F_m$ gives $c=\pi/(2\sqrt2)$. Choosing $F=F_m/2$ gives twice that, $c=\pi/\sqrt2$.

### Step 3: which field?

> **Predict.** The electron crosses the whole depletion layer. Will following the true field give a larger or a smaller $B$ than using $F_m$ throughout?

The true field never exceeds $F_m$, so $B$ must be larger. For equal doping, the energy left to the nearer band edge falls as the square of the distance to the depletion edge, while the field falls linearly. Thus

$$F(E)=F_m\sqrt{1-\frac{2|E|}{E_g}}.$$

With $y=2|E|/E_g$,

$$B=\frac{4}{\hbar qF_m}\sqrt{\frac{m_r}{E_g}}\;\frac{E_g^2}{2}\int_0^1\sqrt{1+y}\,dy
=\frac{4(2\sqrt2-1)}{3}\,\frac{\sqrt{m_r}E_g^{3/2}}{\hbar qF_m}.$$

Inserting $F_m$ gives the same $S$ with $c=(8-2\sqrt2)/3=$ 1.72. This lies between the peak-field value 1.11 and the mean-field value 2.22.

### Step 4: numbers for the first diode

In SI units:

- $E_g=$ 1.20 × 10⁻¹⁹ J
- $m_r=$ 1.82 × 10⁻³² kg
- $\varepsilon=$ 1.24 × 10⁻¹⁰ F/m
- $N^*=$ 5.00 × 10²⁴ m⁻³

The units of $S$ are

$$\frac{\mathrm{J}}{\mathrm{J\,s\,C}}\sqrt{\mathrm{kg\,\frac{F}{m}\,m^3}}=\frac{1}{\mathrm{s\,C}}\sqrt{\mathrm{kg\,m^2\,\frac{C^2}{J}}}=1,$$

so $S$ is a pure number, $S=$ 4.78. The full-path exponent is $B_1=cS=$ 8.24.

### Step 5: the doping that reaches the target

At fixed gap and mass, $B\propto (N^*)^{-1/2}$, so $\ln J_p$ is linear in $(N^*)^{-1/2}$. Let $L=\ln(J_2/J_1)=$ 2.30 and let $r$ be the factor by which $N^*$ is raised. Then

$$L=B_1\left(1-\frac{1}{\sqrt r}\right)\quad\Rightarrow\quad r=\left(1-\frac{L}{B_1}\right)^{-2},\qquad B_1>L.$$

> **Predict.** Which choice of field asks for the most doping?

The peak field does: it gives the smallest $B_1$, and $r$ grows as $B_1$ shrinks. With both sides doped equally, each side is multiplied by $r$.

### Step 6: the gap that reaches the target

If $m_r\propto E_g$, then $S\propto E_g\sqrt{E_g}=E_g^{3/2}$. At fixed doping the exponent must again fall from $B_1$ to $B_1-L$:

$$E_g'=E_g\left(1-\frac{L}{B_1}\right)^{2/3}.$$

| Field used | $B_1$ | $r$ | Doping per side (cm⁻³) | or gap $E_g'$ (eV) |
|---|---|---|---|---|
| Peak | 5.31 | 3.12 | 3.12 × 10¹⁹ | 0.513 |
| Full path | 8.24 | 1.93 | 1.93 × 10¹⁹ | 0.603 |
| Mean | 10.6 | 1.63 | 1.63 × 10¹⁹ | 0.637 |

The full-path row answers (b) and (c) for this model. The other rows show the effect of replacing the true field by a uniform one.

### Step 7: the speed index

The depletion width is $W=2U/(qF_m)$. With $U=E_g$,

$$C=\frac{\varepsilon}{W}=q\sqrt{\frac{\varepsilon N^*}{2E_g}}.$$

> **Predict.** Doping raises both $J_p$ and $C$. Which one wins?

Differentiate at fixed gap and mass:

$$\frac{d\ln J_p}{d\ln N^*}=\frac B2,\qquad \frac{d\ln (J_p/C)}{d\ln N^*}=\frac{B-1}{2}.$$

The current wins as long as $B>1$. At the target the full-path exponent is still 5.94, so the condition holds throughout the change.

| Diode | $J_p$ (A/cm²) | $C$ (µF/cm²) | $J_p/C$ (V/ps) |
|---|---|---|---|
| Original | 10⁵ | 0.814 | 0.123 |
| More heavily doped | 10⁶ | 1.13 | 0.886 |

The units follow from $(\mathrm{A/cm^2})/(\mathrm{F/cm^2})=\mathrm{A/F}=\mathrm{V/s}$. The index rises by the factor

$$\frac{J_2}{J_1\sqrt r}=\frac{J_2}{J_1}\left(1-\frac{L}{B_1}\right),$$

which is 7.21, while the current rises by 10.0.

## Result

For the full path, the model diode reaches 1 MA/cm² with 1.93 × 10¹⁹ cm⁻³ on each side, or at the original doping with a gap of 0.603 eV. The doping route raises the speed index from 0.123 to 0.886 V/ps. Along that route $B$ falls, so the same fractional increase in doping yields a smaller fractional gain in current at the target than at the start.